**Limiting thickness and loss of an oxide film under constant volatilisation**

The program tests the growth law \(dx/dt=B/(A+2x)-v\), where \(x\) is film thickness, \(A\) and \(B\) are the linear-parabolic parameters, and \(v\) is the thickness loss rate. For \(v<B/A\) the limiting thickness is \((B/v-A)/2\); for \(v>B/A\) the film vanishes in finite time. A discretised diffusion problem supplies the growth rate without using \(A\) or \(B\), and assertions compare its stationary thicknesses, histories and lifetimes with the derived formulas. Further assertions cover the critical case, the zero-loss limit and the total oxide made. A moving-boundary diffusion calculation tests the quasi-steady approximation, and its shifts nearly halve when the ratio of dissolved to built-in oxidant is halved. For the round parameters of the example, the output gives a limit of 2450 nm, a critical loss rate of 5000 nm/h and a relaxation time of 25 h. It also shows that halving or doubling the loss rate moves the limit to 4950 or 1200 nm, a larger change than the other sized corrections to the limit.

## Check in Python

```python
"""
Result under test: a film with dx/dt = B/(A+2x) - v tends to
x_lim = (B/v-A)/2 if v < B/A, and vanishes in finite time if v > B/A.
x: film thickness; v: constant thickness loss rate at the outer surface.
D: oxidant diffusivity; k: interface reaction coefficient; h: gas transfer
coefficient; Cs: equilibrium dissolved oxidant concentration; N: oxidant
molecules built into unit volume of oxide.
B = 2*D*Cs/N and A = 2*D*(1/k+1/h). Any consistent units may be used.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw


def film_flux(x, D, k, h, Cs, cells=8):
    """Steady flux from a discretised diffusion problem, without A or B."""
    g = D * cells / x
    matrix = np.zeros((cells + 1, cells + 1))
    rhs = np.zeros(cells + 1)
    matrix[0, 0], matrix[0, 1], rhs[0] = h + g, -g, h * Cs
    for i in range(1, cells):
        matrix[i, i - 1:i + 2] = [-g, 2 * g, -g]
    matrix[cells, cells - 1:] = [-g, g + k]
    return k * np.linalg.solve(matrix, rhs)[-1]


def limit_thickness(A, B, v):
    return (B / v - A) / 2


def thickness(t, x0, A, B, v):
    xl, length = limit_thickness(A, B, v), B / (2 * v)
    s0 = xl - x0
    arg = -(s0 / length) * np.exp(-(s0 + v * t) / length)
    return xl + length * lambertw(arg).real


def time_to_reach(x, x0, A, B, v):
    xl = limit_thickness(A, B, v)
    return (x0 - x) / v + B / (2 * v**2) * np.log((xl - x0) / (xl - x))


def moving_film(eps, v, x0, times, cells=24):
    """Full diffusion with moving boundaries; A=B=N=1, Cs=eps, h infinite."""
    D, dz = 1 / (2 * eps), 1 / cells
    z = np.linspace(0, 1, cells + 1)

    def inner_value(c1, c2, x):
        q = 0.25 / (dz * x)
        r, b = q * (4 * c1 - c2), 1 + 3 * q
        return 2 * r / (b + np.sqrt(b * b + 4 * eps * r))

    def rhs(t, y):
        x = y[-1]
        c0 = inner_value(y[0], y[1], x)
        c = np.concatenate(([c0], y[:-1], [1.0]))
        dx = c0 - v
        second = (c[2:] - 2 * c[1:-1] + c[:-2]) / dz**2
        first = (c[2:] - c[:-2]) / (2 * dz)
        dc = D * second / x**2 + (z[1:-1] * dx - c0) * first / x
        return np.append(dc, dx)

    c_start = 1 / (1 + 2 * x0)
    start = np.append(c_start + (1 - c_start) * z[1:-1], x0)
    sol = solve_ivp(rhs, (0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1]


# Dimensionless tests with both surface resistances present.
D, k, h, Cs, N = 50.0, 60.0, 200.0, 0.01, 1.0
B, A = 2 * D * Cs / N, 2 * D * (1 / k + 1 / h)


def growth(x):
    return film_flux(x, D, k, h, Cs) / N


for x in (0.03, 0.7, 5.0, 40.0):
    assert abs(growth(x) / (B / (A + 2 * x)) - 1) < 1e-9
assert abs(growth(1e-6) / (B / A) - 1) < 1e-5

# Limiting thickness as a numerical root of growth minus loss.
for fraction in (0.1, 0.5, 0.95):
    loss = fraction * B / A
    root = brentq(lambda x: growth(x) - loss, 1e-4, 100)
    assert abs(root - limit_thickness(A, B, loss)) < 1e-7

# Whole history, from below and from above the limit.
v_test = 0.1
times = np.array([5.0, 40.0, 600.0])
for x0 in (0.2, 6.0):
    sol = solve_ivp(lambda t, y: [growth(y[0]) - v_test], (0, 600), [x0],
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    assert np.max(abs(sol.y[0] - thickness(times, x0, A, B, v_test))) < 1e-6
    assert abs(sol.y[0, -1] - limit_thickness(A, B, v_test)) < 1e-3

# Relaxation rate by differentiating the numerical growth rate.
xl = limit_thickness(A, B, v_test)
slope = (growth(xl + 1e-3) - growth(xl - 1e-3)) / 2e-3
assert abs(slope / (-2 * v_test**2 / B) - 1) < 1e-5

# Finite lifetime above the critical rate.
life_num = quad(lambda x: 1 / (0.7 - growth(x)), 0, 1.5, epsabs=1e-10)[0]
assert abs(life_num - time_to_reach(0, 1.5, A, B, 0.7)) < 1e-7

# At the critical rate: logarithmic time law and exponential late decay.
vc = B / A
time_num = quad(lambda x: 1 / (vc - growth(x)), 0.01, 1.5, epsabs=1e-9)[0]
time_law = (1.5 - 0.01 + A / 2 * np.log(1.5 / 0.01)) / vc
assert abs(time_num / time_law - 1) < 1e-7
assert abs((growth(1e-3) - vc) / 1e-3 / (-2 * vc / A) - 1) < 5e-3

# Zero-loss limit against the positive root of x^2 + A*x = B*t.
plain = (-A + np.sqrt(A**2 + 4 * B * 2)) / 2
assert abs(thickness(2.0, 0.0, A, B, 1e-4) - plain) < 2e-3

# Full moving-boundary diffusion tests the quasi-steady approximation.
deviations = []
for eps in (0.02, 0.01):
    middle, final = moving_film(eps, 0.2, 0.5, [5.0, 300.0])
    steady = np.log((1 + eps) / (1 + 0.2 * eps)) / (2 * eps * 0.2)
    assert abs(final / steady - 1) < 1e-5
    deviations.append([middle / thickness(5.0, 0.5, 1, 1, 0.2) - 1,
                       final / limit_thickness(1, 1, 0.2) - 1])
deviations = np.array(deviations)
ratios = deviations[0] / deviations[1]
assert np.all(abs(deviations[1]) < 0.02)
assert np.all((ratios > 1.9) & (ratios < 2.1))

# Round model parameters, in nm and h, for silica growth in fast steam.
B, A, v, T = 5e5, 100.0, 100.0, 1400.0
xl, critical, tau = limit_thickness(A, B, v), B / A, B / (2 * v**2)
history_times = np.array([1.0, 10.0, 25.0, 100.0])
history = thickness(history_times, 0.0, A, B, v)
no_loss = (-A + np.sqrt(A**2 + 4 * B * history_times)) / 2

# Rough material inputs for silicon, silica and dissolved steam.
mass_si, mass_ox = 28.09, 60.08          # g/mol
rho_si, rho_ox = 2.33, 2.20              # g/cm3
dissolved = 3e19                         # molecules/cm3
built_in = 2 * rho_ox / mass_ox * const.N_A
D_ex = B * built_in / (2 * dissolved)    # nm2/h
k_ex = 2 * D_ex / A                      # nm/h, interface resistance only
volume_ratio = (mass_si / rho_si) / (mass_ox / rho_ox)


def example_growth(x):
    return film_flux(x, D_ex, k_ex, 1e6 * k_ex, dissolved) / built_in


sol = solve_ivp(lambda t, y: [example_growth(y[0]) - v], (0, 100), [1.0],
                t_eval=history_times, rtol=1e-8, atol=1e-6)
assert sol.success
check_history = thickness(history_times, 1.0, A, B, v)
assert np.max(abs(sol.y[0] / check_history - 1)) < 1e-5

# Total oxide made, from the time integral of the numerical growth rate.
made = history[-1] + v * history_times[-1]
made_num = quad(lambda t: example_growth(max(thickness(t, 0, A, B, v), 1e-3)),
                0, 100, points=[0.01, 0.1, 1, 10], epsabs=1e-3, limit=200)[0]
assert abs(made_num / made - 1) < 1e-5

# Extreme loss case.
v_high, x_start = 6000.0, 100.0
life = time_to_reach(0, x_start, A, B, v_high)
life_num = quad(lambda x: 1 / (v_high - example_growth(x)), 0, x_start)[0]
assert abs(life_num / life - 1) < 1e-4

# Gas-side estimate with rough inputs.
vapour_torr, steam_torr = 1.5e-3, 760.0
gas_diff, gas_layer = 2e-4, 4e-3         # m2/s and m
transfer = gas_diff / gas_layer
molar_volume = mass_ox / rho_ox * 1e-6   # m3/mol
vapour_conc = vapour_torr * const.torr / (const.R * T)
v_gas = transfer * vapour_conc * molar_volume * 1e9 * 3600
steam_supply = transfer * steam_torr * const.torr / (const.R * T)
steam_use = 2 * critical * 1e-9 / 3600 / molar_volume
depletion = steam_use / steam_supply

# Dissolved oxidant, temperature and finite substrate.
x_conv = D_ex / v * (np.log1p(dissolved / built_in) - np.log1p(v / k_ex))
kB = const.k / const.e
dT, E_B, E_lin, E_v = 50.0, 0.8, 2.0, 0.6


def hot_factor(energy):
    return np.exp(energy / kB * (1 / T - 1 / (T + dT)))


B_hot, v_hot = B * hot_factor(E_B), v * hot_factor(E_v)
A_hot = B_hot / (critical * hot_factor(E_lin))
x_hot = limit_thickness(A_hot, B_hot, v_hot)
wafer = 5e5                              # nm, rough substrate thickness
wafer_time = wafer / (volume_ratio * v)

print(f"Temperature: {T:.0f} K")
print(f"B: {B:.0f} nm^2/h; A: {A:.0f} nm; v: {v:.0f} nm/h")
print(f"Critical loss rate B/A: {critical:.0f} nm/h")
print(f"Critical loss rate converted: {critical * 10 / 3600:.2f} angstrom/s")
print(f"Limiting thickness: {xl:.0f} nm")
print(f"Limiting thickness converted: {xl * 10:.0f} angstrom")
print(f"Length B/(2v): {B / (2 * v):.0f} nm")
print(f"Relaxation time B/(2v^2): {tau:.1f} h")
for t, x, p in zip(history_times, history, no_loss):
    print(f"At {t:.0f} h: with loss {x:.1f} nm; without loss {p:.1f} nm")
for part in (0.9, 0.99):
    t_part = time_to_reach(part * xl, 0, A, B, v)
    print(f"Time to {100 * part:.0f} percent of limit: {t_part:.1f} h")
print(f"Oxide made in 100 h: {made:.0f} nm")
print(f"Substrate consumed in 100 h: {volume_ratio * made:.0f} nm")
print(f"Extreme loss rate: {v_high:.0f} nm/h")
print(f"Formal limit there: {limit_thickness(A, B, v_high):.2f} nm")
print(f"Lifetime of {x_start:.0f} nm film there: {life * 3600:.1f} s")
print(f"Rough molar masses Si, SiO2: {mass_si:.2f}, {mass_ox:.2f} g/mol")
print(f"Rough densities Si, SiO2: {rho_si:.2f}, {rho_ox:.2f} g/cm^3")
print(f"Substrate/oxide volume ratio: {volume_ratio:.3f}")
print(f"Rough dissolved steam C*: {dissolved:.1e} cm^-3")
print(f"Steam built into oxide N: {built_in:.2e} cm^-3")
print(f"C*/N: {dissolved / built_in:.2e}")
print(f"Implied diffusivity: {D_ex:.2e} nm^2/h")
print(f"Implied interface coefficient: {k_ex:.2e} nm/h")
print(f"Dissolved-oxidant shift of limit: {x_conv - xl:.2f} nm")
print(f"Diffusion time x_lim^2/D: {xl**2 / D_ex * 3600:.0f} s")
print(f"Rough vapour pressure: {vapour_torr:.1e} Torr")
print(f"Steam pressure: {steam_torr:.0f} Torr")
print(f"Rough gas diffusivity: {gas_diff * 1e4:.1f} cm^2/s")
print(f"Rough gas layer: {gas_layer * 1e3:.1f} mm")
print(f"Gas-transport estimate of v: {v_gas:.0f} nm/h")
print(f"Initial steam depletion fraction: {depletion:.1e}")
print(f"Limit if v is halved: {limit_thickness(A, B, v / 2):.0f} nm")
print(f"Limit if v is doubled: {limit_thickness(A, B, 2 * v):.0f} nm")
print(f"Rough activation energies B, B/A, v: {E_B}, {E_lin}, {E_v} eV")
print(f"Limit after {dT:.0f} K rise: {x_hot:.0f} nm")
print(f"Steady substrate loss: {volume_ratio * v:.1f} nm/h")
print(f"Rough substrate thickness: {wafer:.0f} nm")
print(f"Substrate lifetime at steady loss: {wafer_time:.0f} h")
for eps, dev in zip((0.02, 0.01), deviations):
    print(f"Moving-boundary test C*/N={eps:.2f}: relative shifts "
          f"{dev[0]:.5f} (transient), {dev[1]:.5f} (limit)")
print(f"Shift ratios on halving C*/N: {ratios[0]:.3f}, {ratios[1]:.3f}")
print("checks complete")
```

Running it gives:

```
Temperature: 1400 K
B: 500000 nm^2/h; A: 100 nm; v: 100 nm/h
Critical loss rate B/A: 5000 nm/h
Critical loss rate converted: 13.89 angstrom/s
Limiting thickness: 2450 nm
Limiting thickness converted: 24500 angstrom
Length B/(2v): 2500 nm
Relaxation time B/(2v^2): 25.0 h
At 1 h: with loss 593.5 nm; without loss 658.9 nm
At 10 h: with loss 1575.5 nm; without loss 2186.6 nm
At 25 h: with loss 2053.6 nm; without loss 3485.9 nm
At 100 h: with loss 2433.0 nm; without loss 7021.2 nm
Time to 90 percent of limit: 35.5 h
Time to 99 percent of limit: 90.9 h
Oxide made in 100 h: 12433 nm
Substrate consumed in 100 h: 5489 nm
Extreme loss rate: 6000 nm/h
Formal limit there: -8.33 nm
Lifetime of 100 nm film there: 124.1 s
Rough molar masses Si, SiO2: 28.09, 60.08 g/mol
Rough densities Si, SiO2: 2.33, 2.20 g/cm^3
Substrate/oxide volume ratio: 0.441
Rough dissolved steam C*: 3.0e+19 cm^-3
Steam built into oxide N: 4.41e+22 cm^-3
C*/N: 6.80e-04
Implied diffusivity: 3.68e+08 nm^2/h
Implied interface coefficient: 7.35e+06 nm/h
Dissolved-oxidant shift of limit: -0.85 nm
Diffusion time x_lim^2/D: 59 s
Rough vapour pressure: 1.5e-03 Torr
Steam pressure: 760 Torr
Rough gas diffusivity: 2.0 cm^2/s
Rough gas layer: 4.0 mm
Gas-transport estimate of v: 84 nm/h
Initial steam depletion fraction: 2.3e-04
Limit if v is halved: 4950 nm
Limit if v is doubled: 1200 nm
Rough activation energies B, B/A, v: 0.8, 2.0, 0.6 eV
Limit after 50 K rise: 2612 nm
Steady substrate loss: 44.1 nm/h
Rough substrate thickness: 500000 nm
Substrate lifetime at steady loss: 11326 h
Moving-boundary test C*/N=0.02: relative shifts -0.00651 (transient), -0.01184 (limit)
Moving-boundary test C*/N=0.01: relative shifts -0.00327 (transient), -0.00596 (limit)
Shift ratios on halving C*/N: 1.991, 1.986
checks complete
```
